# Why Doubling Contact Length Need Not Halve Contact Resistance

## What dimensions can and cannot fix

A metal strip lies on a thin semiconductor film. Current flows along the film, reaches the front edge of the metal and passes up into it over a length $L$. The film has sheet resistance $S$, in ohms per square. The interface has specific contact resistivity $\rho$, a resistance times an area. The contact has width $W$ across the current, and nothing varies in that direction, so strips of the contact lying side by side act in parallel and the resistance $R$ is proportional to $1/W$.

The product $RW$ can then depend only on $S$, $\rho$ and $L$. From $S$ and $\rho$ one length can be formed,

$$\lambda=\sqrt{\rho/S},$$

called the transfer length. Since $S\lambda$ has the dimension of $RW$, the answer must have the form

$$R=\frac{S\lambda}{W}\,f(x),\qquad x=\frac{L}{\lambda}.$$

Suppose that doubling $L$ halved $R$ at every length. Then $f(2x)=f(x)/2$, so $g(x)=x f(x)$ would satisfy $g(2x)=g(x)$, and hence $g(x)=g(x/2^n)$ for every $n$. If $g$ has a finite limit $c$ for very short contacts, it follows that $g(x)=c$ and $f=c/x$. The resistance would be

$$R=\frac{S\lambda}{W}\,\frac{c\lambda}{L}=\frac{c\rho}{WL},$$

from which $S$ has disappeared. Universal halving therefore requires that the resistance of the film under the metal should not matter. With $c=1$ this is the area law $R=\rho/(WL)$, which treats every part of the interface as if it had the same voltage across it. Dimensions alone do not say whether that is true. One worked case shows that it is not.

## A counter-example: 100 nm doubled to 200 nm

Take molybdenum on a conducting In2O3 film, with rough typical parameters: $S=10^4\ \Omega$ per square, $\rho=10^{-6}\ \Omega\,\mathrm{cm}^2=10^{8}\ \Omega\,\mathrm{nm}^2$ and $W=1000$ nm. Then

$$\lambda=\sqrt{\frac{10^8}{10^4}}\ \text{nm}=100\ \text{nm},\qquad Z\equiv\frac{S\lambda}{W}=\frac{10^4\times100}{1000}\ \Omega=1000\ \Omega.$$

A contact of length 100 nm has $x=1$. The area law gives it $10^8/(1000\times100)=1000\ \Omega$, and promises $500\ \Omega$ after doubling.

To find the actual resistance in the transmission-line model, let $s$ run from the front edge, $s=0$, to the far end, $s=L$. Let $V(s)$ be the film potential relative to the metal and $I(s)$ the current in the film towards increasing $s$. The assumptions are steady diffusive current, a film thin compared with $\lambda$, a metal at one potential, a linear interface, and uniform $S$ and $\rho$. No current leaves the film beyond the far end.

A slice of film of length $ds$ has resistance $S\,ds/W$, and the potential falls in the direction of the current. The interface above it has area $W\,ds$ and carries current $V\,W\,ds/\rho$ into the metal, which the film loses. Hence

$$V'=-\frac{S}{W}I,\qquad I'=-\frac{W}{\rho}V.$$

Differentiating the first equation and inserting the second, the two minus signs cancel:

$$V''=-\frac{S}{W}I'=\frac{S}{\rho}V=\frac{V}{\lambda^2}.$$

These equations have the same form in atomic units and in engineering units. The general solution can be written about the far end as

$$V(s)=A\cosh\frac{L-s}{\lambda}+B\sinh\frac{L-s}{\lambda}.$$

Its slope at $s=L$ is $-B/\lambda$. No current passes the far end, so $I(L)=0$, which requires $V'(L)=0$ and therefore $B=0$. The current entering at the front is

$$I_0=-\frac{W}{S}V'(0)=\frac{W}{S\lambda}A\sinh\frac{L}{\lambda}=\frac{A}{Z}\sinh\frac{L}{\lambda}.$$

Thus $A=ZI_0/\sinh(L/\lambda)$, and

$$V(s)=ZI_0\,\frac{\cosh[(L-s)/\lambda]}{\sinh(L/\lambda)}.$$

The contact resistance is the front voltage divided by the entering current:

$$R(L)=\frac{V(0)}{I_0}=Z\coth\frac{L}{\lambda}.$$

This includes the loss in the film under the metal, but not the film outside the contact. For the two lengths,

$$R(100\ \text{nm})=1000\coth 1=1313\ \Omega,\qquad R(200\ \text{nm})=1000\coth 2=1037\ \Omega.$$

Doubling the length removes 276 Ω, or 21% of the original resistance, where the area law promised 50%.

The voltage profile shows where the area law fails. At the far end of the 100 nm contact the voltage is 0.648 of its front value, so the back of the interface is driven less hard than the front. Integrating the interface current gives $I_0=(W/\rho)\int_0^L V\,ds=WL\bar V/\rho$, where $\bar V$ is the average voltage over the contact. Therefore

$$R=\frac{\rho}{WL}\,\frac{V(0)}{\bar V}.$$

The area law lacks the factor $V(0)/\bar V$, which here is 1.313.

## The correct general statement

Let $S$, $\rho$ and $W$ be held fixed. Within the model above, for every $x=L/\lambda>0$,

$$\frac{R(2L)}{R(L)}=\frac{1+\tanh^2x}{2}.$$

The ratio lies strictly between $1/2$ and 1 and rises with $x$. Doubling thus never quite halves the resistance in this model. Halving is the limit of a very short contact, and no gain at all is the limit of a very long one.

**Proof.** The double-angle formulas give

$$\coth2x=\frac{\cosh2x}{\sinh2x}=\frac{\cosh^2x+\sinh^2x}{2\sinh x\cosh x}.$$

Dividing by $\coth x=\cosh x/\sinh x$ cancels $\sinh x$ and puts a second $\cosh x$ in the denominator:

$$\frac{\coth2x}{\coth x}=\frac{\cosh^2x+\sinh^2x}{2\cosh^2x}=\frac{1+\tanh^2x}{2}.$$

For $x>0$, $\tanh x$ rises from 0 towards 1 without reaching either value, which gives the stated range. The fraction of resistance removed, called the gain $G$ below, is

$$G=1-\frac{R(2L)}{R(L)}=\frac{1-\tanh^2x}{2}=\frac{1}{2\cosh^2x}.\qquad\blacksquare$$

For contacts of 0.2, 1 and 3 transfer lengths the law gives:

| $L$ (nm) | $R(L)$ (Ω) | $R(2L)$ (Ω) | Gain |
|---|---|---|---|
| 20 | 5066 | 2632 | 48.1% |
| 100 | 1313 | 1037 | 21.0% |
| 300 | 1005 | 1000 | 0.5% |

As a test of the solution, each contact was also replaced by a ladder of 4000 cells, or 8000 after doubling, with film resistors along it and interface resistors to the metal. Solving Ohm's law and current conservation for the ladder reproduced all six resistances to better than one part in $10^5$.

## Why the gain falls faster than the current

The added half of a doubled contact carries a definite share of the current. It is tempting to equate that share with the gain, but the two differ, and the difference can be derived.

Let $V_1$ be the voltage in the original contact and $V_2$ that in the doubled one, with the same entering current $I_0$. On $0\le s\le L$ both obey $V''=V/\lambda^2$. The combination $D=V_1V_2'-V_2V_1'$ is therefore constant there:

$$D'=V_1V_2''-V_2V_1''=\frac{V_1V_2-V_2V_1}{\lambda^2}=0.$$

At the front, both slopes equal $-SI_0/W$, so

$$D(0)=-\frac{SI_0}{W}\,[V_1(0)-V_2(0)].$$

At $s=L$ the original contact ends, so $V_1'(L)=0$. In the doubled contact a current $I_2$ passes this point and enters the metal through the added half, so $V_2'(L)=-SI_2/W$ and

$$D(L)=-\frac{S}{W}V_1(L)I_2.$$

Equating the two values and dividing by $-SI_0V_1(0)/W$ gives

$$G=\frac{V_1(0)-V_2(0)}{V_1(0)}=\frac{V_1(L)}{V_1(0)}\,\frac{I_2}{I_0}.$$

The gain is the current share of the added half multiplied by the relative voltage that was available at the old far end. From the profile, $V_1(L)/V_1(0)=1/\cosh x$. The current in a contact of length $2L$ is $I(s)=I_0\sinh[(2L-s)/\lambda]/\sinh(2L/\lambda)$, by differentiation of its voltage profile. At $s=L$ it gives $I_2/I_0=\sinh x/\sinh2x=1/(2\cosh x)$. The product is $1/(2\cosh^2x)$, as before.

For the three contacts the two factors give

$$0.9803\times0.4902=0.4805,\quad 0.648\times0.324=0.210,\quad 0.099\times0.050=0.005.$$

In the last case the added 300 nm carries 5% of the current but removes only 0.5% of the resistance. The extension halves the voltage at the old far end, from $ZI_0/\sinh x$ to $ZI_0/(2\sinh x)$. That drop is only 5% of the front voltage, and only the fraction $1/\cosh x=0.099$ of it reaches the front.

## Short and long contacts

For small $x$, expand numerator and denominator of the hyperbolic cotangent:

$$\coth x=\frac{1+x^2/2+\dots}{x(1+x^2/6+\dots)}=\frac1x\left(1+\frac{x^2}{2}-\frac{x^2}{6}+\dots\right)=\frac1x+\frac x3+\dots$$

With $Z/x=S\lambda^2/(WL)=\rho/(WL)$ and $Zx=SL/W$,

$$R\simeq\frac{\rho}{WL}+\frac{SL}{3W}.$$

The first term is the area law. The second is the loss in the film. If current leaves the film uniformly, then $I=I_0(1-s/L)$ and the dissipated power is $(S/W)\int_0^LI^2ds=I_0^2SL/(3W)$. On doubling, the first term halves but the second doubles. For the 20 nm contact the terms are 5000 Ω and 66.7 Ω, and their sum agrees with the full law to within 0.3 Ω.

For large $x$, $\cosh x\simeq e^x/2$, so $G\simeq2e^{-2x}$, while $R$ approaches the floor

$$Z=\frac{S\lambda}{W}=\frac{\sqrt{\rho S}}{W}.$$

A long contact is improved by lowering $\rho$ or $S$, or by widening it. Halving $\rho$ lowers the floor by a factor $\sqrt2$, not 2, because the current then enters over a shorter length.

## How much length does halving require?

If the resistance is to be halved by lengthening alone, the new length $y\lambda$ must satisfy $\coth y=\tfrac12\coth x$, or

$$\tanh y=2\tanh x.$$

Since $\tanh y<1$ for any finite $y$, a solution exists only if $\tanh x<1/2$, that is,

$$x<\operatorname{artanh}\tfrac12=0.549.$$

The 20 nm contact satisfies this and must grow to 41.7 nm, slightly more than double. With the present parameters, a contact longer than about 55 nm cannot have its resistance halved by any extension.

A second useful length follows from $\coth x=1.1$, which gives $x=1.52$. At fixed $S$, $\rho$ and $W$, a contact of about 152 nm is already within 10% of the floor. This rule concerns the contact alone. If a fixed resistance $R_0$ is in series with it, the relative saving in the total is $[R(L)-R(2L)]/[R_0+R(L)]$, which is smaller than $G$.

## What the model leaves out

**Vertical flow.** The film is 10 nm thick, one tenth of $\lambda$, but half the length of the shortest contact. A two-dimensional solution with isotropic film conductivity and 1 nm cells raises the six resistances by 0.2 to 0.3%. The three ratios become 0.5195, 0.7895 and 0.9950, against 0.5195, 0.7900 and 0.9951 from the law.

**Metal resistance.** A 50 nm Mo layer with a rough resistivity of $10^{-5}\ \Omega\,\mathrm{cm}$ has a sheet resistance of 2 Ω per square. If the current leaves at the far end of the metal, this adds 0.34 Ω to the 300 nm contact and 0.90 Ω to the 600 nm one. Both are small beside 1000 Ω, but their difference takes about 0.57 Ω from an ideal saving of only 4.96 Ω.

**A nonlinear interface.** As an illustration, let the interface current density follow the thermionic form

$$J=\pm\frac{V_T}{\rho}\left(e^{\pm V/V_T}-1\right),$$

where $V$ and $J$ are magnitudes, $V_T=25.85$ mV is the thermal voltage at 300 K, and the upper and lower signs are forward and reverse bias. Define $R$ as front voltage over current, at 1 µA for both lengths. The ratio for the 20 nm contact becomes 0.543 forward and 0.491 reverse. In reverse bias, doubling at equal current removes slightly more than half of the resistance, so for this comparison the lower bound of $1/2$ needs a linear interface. At equal front voltage the bound survives for any interface current that rises with voltage: the doubled contact then has a lower voltage everywhere than the corresponding part of the original, and so carries less than twice the current. For the 20 nm contact in reverse bias near 5 mV that ratio is 0.516.

The reason appears on expanding the law for small $V/V_T$, which gives $V\simeq\rho J[1\mp\rho J/(2V_T)]$. Doubling a short contact nearly halves $J$, so to leading order the ratio $R(2L)/R(L)$ is multiplied by $1\pm\rho J/(4V_T)$. Here $\rho J\simeq5$ mV, which makes the correction about 5%: 0.5195 becomes 0.545 or 0.494, close to the full solutions. For the 100 nm contact the two polarities give 0.796 and 0.784, and for the 300 nm contact the effect is negligible.

**Ballistic flow and degeneracy.** For a rough mobility $\mu=30\ \mathrm{cm^2/Vs}$, the sheet resistance and thickness imply a carrier density $n$ of about $2.1\times10^{19}\ \mathrm{cm^{-3}}$. In atomic units the scattering time is $m\mu$ and the Fermi velocity is $k_F/m$, so the mean free path is

$$\ell=k_F\mu,\qquad k_F=(3\pi^2n)^{1/3},$$

for an isotropic three-dimensional band, and the effective mass $m$ cancels. The result is 1.7 nm, well below $\lambda$ and every contact length used, so ballistic flow along the contact is not expected. However, $k_F\ell\simeq1.4$: the path is barely longer than $1/k_F$, and the semiclassical picture behind this estimate is itself marginal. As regards transport in the film, the contact model needs only a uniform local sheet resistance, whatever its microscopic origin. With a rough mass of 0.2 electron masses, the same free-electron estimate gives a Fermi energy of 0.138 eV, about five times the thermal energy. Scattering this strong blurs the energy levels by a comparable amount, so the number is only a guide. It also ignores confinement: hard-wall subbands in a 10 nm film would put the chemical potential at 300 K near 0.16 eV above the bulk band edge. It suggests a degenerate film, for which tunnelling through the interface barrier is likely to matter. Both enter the linear model through $S$ and $\rho$, which it takes as given. The thermionic law above is thus an illustration, not a prediction for this interface.

**Comparison with real contacts.** The parameters describe a strongly conducting oxide film with a fairly good contact. Contact resistivity depends strongly on how the interface is prepared and can differ from the chosen value by much more than a factor of two. A contact several micrometres long would lie far on the flat part of this curve if $\lambda$ is near 100 nm. The assumption that $\rho$ and $S$ are known and uniform can also fail in practice, since processing can alter the film under the metal and temperature can change both quantities. The law depends on them through $x^2=SL^2/\rho$. For a fixed 100 nm contact, halving $\rho$ moves the doubling ratio from 0.79 to 0.89, and doubling $\rho$ moves it to 0.69. The gain is then 11% or 31% instead of 21%, a larger change than any of the other effects sized above makes for this contact. The numerical output below gives the ratio at the original $\rho$ for all three lengths, and the ratios at the changed $\rho$ for the 100 nm contact.

## Computed values

```
Rough inputs, Mo on In2O3
sheet resistance = 10000 ohm/sq
contact resistivity = 1.0e-06 ohm cm2
width = 1000 nm; film thickness = 10 nm
transfer length = 100.0 nm
long-contact floor Z = 1000.0 ohm
Contact L = 0.2 transfer lengths = 20 nm
 R(L) = 5066.5 ohm; R(2L) = 2631.9 ohm
 area-law R(L) = 5000.0 ohm
 R(2L)/R(L) = 0.5195; gain = 48.05 %
 added-half current share = 49.02 %
 old end/front voltage = 0.9803
 2D film: R(L) = 5082.4 ohm; R(2L) = 2640.1 ohm
 2D film: R(2L)/R(L) = 0.5195
 front voltage at test current = 5.07 mV
 diode R(2L)/R(L): forward 0.5430, reverse 0.4911
Contact L = 1.0 transfer lengths = 100 nm
 R(L) = 1313.0 ohm; R(2L) = 1037.3 ohm
 area-law R(L) = 1000.0 ohm
 R(2L)/R(L) = 0.7900; gain = 21.00 %
 added-half current share = 32.40 %
 old end/front voltage = 0.6481
 2D film: R(L) = 1316.4 ohm; R(2L) = 1039.3 ohm
 2D film: R(2L)/R(L) = 0.7895
 front voltage at test current = 1.31 mV
 diode R(2L)/R(L): forward 0.7961, reverse 0.7836
Contact L = 3.0 transfer lengths = 300 nm
 R(L) = 1005.0 ohm; R(2L) = 1000.0 ohm
 area-law R(L) = 333.3 ohm
 R(2L)/R(L) = 0.9951; gain = 0.49 %
 added-half current share = 4.97 %
 old end/front voltage = 0.0993
 2D film: R(L) = 1006.7 ohm; R(2L) = 1001.7 ohm
 2D film: R(2L)/R(L) = 0.9950
 front voltage at test current = 1.00 mV
 diode R(2L)/R(L): forward 0.9952, reverse 0.9949
Design limits
short-contact two-term R = 5066.7 ohm
length that halves R of 20 nm contact = 41.74 nm
halving impossible above L/lam = 0.5493
within 10 % of floor at L/lam = 1.522
Neglected effects
Mo resistivity = 1.0e-05 ohm cm
Mo thickness = 50 nm
Mo sheet resistance = 2.00 ohm/sq
Mo adds 0.34 ohm at 300 nm, 0.90 at 600 nm
ideal saving from 300 to 600 nm = 4.96 ohm
test current = 1.0 uA; kT/e = 25.85 mV
100 nm, rho_c x 0.5: R(2L)/R(L) = 0.8946
100 nm, rho_c x 2.0: R(2L)/R(L) = 0.6854
mobility = 30 cm2/Vs; mass ratio = 0.2
carrier density = 2.08e+19 cm-3
mean free path = 1.68 nm
Fermi energy = 0.138 eV; T = 300 K
```
